# Nearest-neighbour repulsion and the soft shear of bcc metals

A repulsion between neighbouring atoms can stiffen one shear of a crystal and weaken another. This guide finds both effects twice, first from bond lengths and then from forces. Cover the text below each **Predict** line until you have an answer.

## The model and its conventions

The model system is a metal line in the wiring of a chip, taken as one cubic crystal. It comes in two versions.

- **fcc:** one element, with 12 nearest neighbours per atom.
- **bcc:** 8 nearest neighbours per atom. The sites carry either one element, or two elements in CsCl order, where all 8 neighbours of an atom are of the other kind.

In each version, one function $W(s)$ gives the energy of a nearest-neighbour pair at separation $s$. The undeformed separation is $r$. Primes are derivatives with respect to $s$, taken at $s=r$ unless another argument is written. Repulsion means $W'<0$. The volume per atom is $\Omega$.

Each pair is shared by two atoms, so the overlap energy per atom is

$$E=\tfrac12\sum_{b}W(|b|),$$

where $b$ runs over the vectors from an atom to its nearest neighbours. The rest of the crystal energy includes a part that depends on volume alone. That part can balance the outward push of the repulsion, and it stays constant in a shear that conserves volume.

Two shears are needed. Each stretches one axis by the factor $e^{\varepsilon}$, shrinks a perpendicular axis by $e^{-\varepsilon}$, and leaves the third axis unchanged. The product of the factors is 1, so volume is conserved at every $\varepsilon$.

- For $C'$, the stretched axis is $[100]$ and the shrunken one $[010]$.
- For $C_{44}$, the stretched axis is $[110]$ and the shrunken one $[1\bar10]$.

The modulus $C$ of either shear is defined by the energy change per atom,

$$\Delta E=2\,\Omega\,C\,\varepsilon^2+\text{higher orders}.$$

At zero total pressure, $C'=(C_{11}-C_{12})/2$. Below, $C_{44}$ and $C'$ mean the contributions of $W$ to these moduli.

## The result to be derived

| Lattice | $\Omega C_{44}$ | $\Omega C'$ |
|---|---|---|
| fcc | $\tfrac12\,(r^2W''+3rW')$ | $\tfrac14\,(r^2W''+7rW')$ |
| bcc | $\tfrac49\,(r^2W''+2rW')$ | $\tfrac43\,rW'$ |

These are the Fuchs overlap terms. The last entry contains no $W''$, and for a repulsion it is negative. This is Zener's bcc softness.

**Predict.** Which geometrical fact could remove $W''$ from one entry?

The curvature $W''$ enters through the square of a first-order change in bond length. It drops out if no bond changes its length to first order. Route A tests this idea.

## Route A: follow the bond lengths

### Step 1. What one bond contributes

Every site of these lattices is a centre of inversion, and a homogeneous strain keeps it so. The net force on each atom therefore stays zero, and the atoms may be moved with the strain without any further shift. Write a strained bond as

$$s=r\,(1+\alpha\varepsilon+\beta\varepsilon^2+\dots).$$

**Predict.** What is the coefficient of $\varepsilon^2$ in $W(s)$?

Taylor's theorem gives

$$W(s)=W+\alpha\,rW'\,\varepsilon+\left(\beta\,rW'+\tfrac12\alpha^2\,r^2W''\right)\varepsilon^2+\dots$$

The slope $W'$ multiplies the second-order stretch $\beta$, so a linearised bond length would lose part of the answer. Let $\nu$ be the number of bonds of one class per atom, which is half the number of neighbours in that class. Comparison with the definition of $C$ gives

$$2\,\Omega C=\sum_{\text{classes}}\nu\left(\beta\,rW'+\tfrac12\alpha^2\,r^2W''\right).$$

The terms linear in $\varepsilon$ must cancel, and in each case below they do, because classes with $+\alpha$ and $-\alpha$ have equal $\nu$.

### Step 2. fcc, shear $C_{44}$

The neighbours lie along $\langle110\rangle$. Two of the 12 point along the stretched axis and two along the shrunken axis. Each of the other eight has squared components $r^2/4$, $r^2/4$ and $r^2/2$ along $[110]$, $[1\bar10]$ and $[001]$.

**Predict.** What is the strained length of one of these eight bonds?

Its square is

$$s^2=r^2\left(\tfrac14e^{2\varepsilon}+\tfrac14e^{-2\varepsilon}+\tfrac12\right)=r^2\cosh^2\varepsilon .$$

The energy per atom is therefore

$$E=W(re^{\varepsilon})+W(re^{-\varepsilon})+4W(r\cosh\varepsilon).$$

The first two bonds have $\alpha=\pm1$ and $\beta=\tfrac12$. The other four have $\alpha=0$ and $\beta=\tfrac12$. Hence

$$2\,\Omega C_{44}=r^2W''+(1+2)\,rW'=r^2W''+3rW'.$$

Division by 2 gives the first entry of the table.

### Step 3. fcc, shear $C'$

Now the cubic axes $x$ and $y$ are scaled. Each bond has two squared components equal to $r^2/2$ and one equal to zero. This makes three classes, each with $\nu=2$.

| Bonds in plane | $s^2/r^2$ | $\alpha$ | $\beta$ |
|---|---|---|---|
| $xy$ | $\cosh2\varepsilon$ | $0$ | $1$ |
| $xz$ | $\tfrac12(1+e^{2\varepsilon})$ | $\tfrac12$ | $\tfrac38$ |
| $yz$ | $\tfrac12(1+e^{-2\varepsilon})$ | $-\tfrac12$ | $\tfrac38$ |

The second row follows from $s^2/r^2=1+\varepsilon+\varepsilon^2+\dots$ and $\sqrt{1+u}=1+\tfrac12u-\tfrac18u^2+\dots$, which give $\beta=\tfrac12-\tfrac18=\tfrac38$.

**Predict.** Add up the coefficient of $rW'$ before reading on.

It is $2\left(1+\tfrac38+\tfrac38\right)=\tfrac72$. The coefficient of $r^2W''$ is $2\cdot\tfrac12\left(\tfrac14+\tfrac14\right)=\tfrac12$. Thus

$$2\,\Omega C'=\tfrac12r^2W''+\tfrac72rW',$$

and division by 2 gives the fcc entry for $C'$.

### Step 4. bcc, shear $C_{44}$

The neighbours lie along $\langle111\rangle$. Four of them have components $x$ and $y$ of equal sign. Their squared components along $[110]$, $[1\bar10]$ and $[001]$ are $2r^2/3$, $0$ and $r^2/3$. For the other four, the first two values are exchanged. So there are two classes, each with $\nu=2$, and

$$s^2=\tfrac13r^2\left(1+2e^{\pm2\varepsilon}\right).$$

**Predict.** What are $\alpha$ and $\beta$?

Expansion gives $s^2/r^2=1\pm\tfrac43\varepsilon+\tfrac43\varepsilon^2+\dots$, so that $\alpha=\pm\tfrac23$ and $\beta=\tfrac23-\tfrac18\cdot\tfrac{16}{9}=\tfrac49$. Therefore

$$2\,\Omega C_{44}=4\left(\tfrac49rW'+\tfrac29r^2W''\right)=\tfrac89\left(r^2W''+2rW'\right).$$

### Step 5. bcc, shear $C'$

Every neighbour has $x^2=y^2=z^2=r^2/3$.

**Predict.** Does the shear lengthen some bonds and shorten others?

It does neither to first order. All bonds keep a common length,

$$s=r\sqrt{\frac{1+2\cosh2\varepsilon}{3}}=r\left(1+\tfrac23\varepsilon^2+\dots\right).$$

Since $\cosh2\varepsilon>1$ for $\varepsilon\ne0$, each bond becomes longer, whichever sign the shear has. With $\nu=4$, $\alpha=0$ and $\beta=\tfrac23$,

$$2\,\Omega C'=\tfrac83\,rW',\qquad \Omega C'=\tfrac43\,rW'.$$

A repulsion loses energy when bonds lengthen. The overlap energy therefore falls in the shear, and its contribution to $C'$ is negative. All four entries are now derived.

## Route B: push the atoms into a wave

The second route expands no strained bond lengths. It displaces the atoms in a frozen transverse wave, finds the force on one atom, and compares it with the force in an elastic continuum.

### Step 1. The continuum side

Let $n$ and $e$ be perpendicular unit vectors. Displace the material by $u\,e$, where $u=A\cos(k\,n\cdot x)$ and $A$ is small. Locally this is a simple shear $\gamma=du/d(n\cdot x)$, with deformation matrix $F=1+\gamma\,e\,n^{T}$. Its determinant is 1, because $e\cdot n=0$. The part of the energy that depends on local volume therefore exerts no force here.

**Predict.** How is $\gamma$ related to the earlier $\varepsilon$?

Energy depends on $F^TF$, since rotations cost nothing. For simple shear,

$$F^TF=1+\gamma(e\,n^T+n\,e^T)+\gamma^2\,n\,n^T.$$

For the earlier stretch, with its axes along $e+n$ and $e-n$,

$$F^TF=1+2\varepsilon(e\,n^T+n\,e^T)+2\varepsilon^2(e\,e^T+n\,n^T)+\dots$$

With $\gamma=2\varepsilon$ the first-order terms agree. The second-order terms differ by $2\varepsilon^2(n\,n^T-e\,e^T)$, which has zero trace. In a cubic crystal the first derivative of the energy with respect to $F^TF$ is a multiple of the unit matrix, so this difference does not enter at second order. The energy per volume is thus $2C\varepsilon^2=\tfrac12C\gamma^2$.

The corresponding force per volume along $e$ is $C\,d^2u/d(n\cdot x)^2=-Ck^2u$. Per atom it is $-\Omega Ck^2u$.

The choice $n=[100]$, $e=[010]$ gives $C_{44}$. The choice $n=[110]/\sqrt2$, $e=[1\bar10]/\sqrt2$ gives $C'$, because $e+n$ and $e-n$ then point along cubic axes.

### Step 2. The atomic side

Take a bond $b$ with unit vector $\hat b$, and move one end by a small distance along $e$.

**Predict.** Which force constant belongs to motion along the bond, and which to motion across it?

Along the bond it is $W''$. Across it, the length changes at second order and the force turns with the bond, which gives $W'/r$. For motion along $e$ the constant is

$$\varphi(b)=W''(e\cdot\hat b)^2+\frac{W'}{r}\left[1-(e\cdot\hat b)^2\right].$$

The constant parts of the forces from $b$ and $-b$ cancel. The displacements of these two neighbours satisfy

$$u(R+b)+u(R-b)-2u(R)=-2\left[1-\cos(k\,n\cdot b)\right]u(R).$$

The force on the atom along $e$ is therefore $-\kappa u$, with

$$\kappa(k)=\sum_b\left[1-\cos(k\,n\cdot b)\right]\varphi(b).$$

Force components perpendicular to $e$ vanish, because for both choices the mirror that reverses $e$ leaves $n$ and the lattice unchanged. In CsCl order both kinds of atom have the same $\kappa$, since all bonds share one $W$.

**Predict.** How does $C$ follow from $\kappa$?

Equate the two forces and let the wavelength grow:

$$\Omega C=\lim_{k\to0}\frac{\kappa(k)}{k^2}.$$

### Step 3. The four sums

For fcc and $C_{44}$, eight bonds have $n\cdot b=\pm r/\sqrt2$. Four of these have $(e\cdot\hat b)^2=\tfrac12$, and four have zero. The remaining four bonds lie within the plane of constant $u$ and drop out. Hence

$$\kappa=\left[1-\cos\frac{kr}{\sqrt2}\right]\left(2W''+\frac{6W'}{r}\right).$$

The bracket tends to $k^2r^2/4$, so $\Omega C_{44}=\tfrac12(r^2W''+3rW')$.

For fcc and $C'$, two bonds have $n\cdot b=\pm r$ and are perpendicular to $e$. Eight have $n\cdot b=\pm r/2$ and $(e\cdot\hat b)^2=\tfrac14$. Thus

$$\kappa=2\left[1-\cos kr\right]\frac{W'}{r}+2\left[1-\cos\frac{kr}{2}\right]\left(W''+\frac{3W'}{r}\right).$$

The limit is $rW'+\tfrac14(r^2W''+3rW')=\tfrac14(r^2W''+7rW')$.

For bcc and $C_{44}$, all eight bonds have $n\cdot b=\pm r/\sqrt3$ and $(e\cdot\hat b)^2=\tfrac13$:

$$\kappa=\frac83\left[1-\cos\frac{kr}{\sqrt3}\right]\left(W''+\frac{2W'}{r}\right).$$

The limit is $\tfrac49(r^2W''+2rW')$.

**Predict.** For bcc and $C'$, what is the angle between $e$ and the bonds that join different planes of the wave?

It is a right angle. Four bonds have $x=y$, so $n\cdot b=\pm r\sqrt{2/3}$ and $e\cdot b=0$. The other four have $n\cdot b=0$ and drop out. What remains is

$$\kappa=4\left[1-\cos\left(\sqrt{\tfrac23}\,kr\right)\right]\frac{W'}{r},\qquad \Omega C'=\tfrac43\,rW'.$$

The planes slide across bonds that act as compressed struts. A strut under compression pushes its displaced end further away, so $\kappa\le0$ at every $k$.

## What each route assumes

Both routes assume a pair energy $W$ that is twice differentiable at $r$, nearest neighbours alone, and cubic lattices with inversion at each site.

| | Route A | Route B |
|---|---|---|
| Deformation | homogeneous stretch | frozen transverse wave |
| Quantity found | energy to order $\varepsilon^2$ | force to first order in $u$ |
| Volume energy | depends on total volume | depends on local volume |
| Extra premise | atoms follow the strain | long-wave limit matches the continuum |
| Origin of $W'$ | second-order change in length | force across a bond |

Route A needs no continuum force law. Route B needs no second-order bond length, but it has to identify simple shear with the stretch that defines $C$.

## Put in a repulsion

Take $W(s)=W_0\,e^{-(s-r)/\rho}$ with $W_0>0$, and let $x=r/\rho$. Then $rW'=-xW_0$ and $r^2W''=x^2W_0$.

**Predict.** For which $x$ is each contribution positive?

The fcc terms need $x>3$ for $C_{44}$ and $x>7$ for $C'$. The bcc term for $C_{44}$ needs $x>2$. The bcc term for $C'$ is $-\tfrac43xW_0$, so no positive $x$ makes it positive.

For numbers, assume $r=$ 0.26 nm, $\rho=$ 0.025 nm and $W_0=$ 0.05 eV in both lattices. Then $x=$ 10.4. The volumes are $\Omega=r^3/\sqrt2$ for fcc and $\Omega=4r^3/(3\sqrt3)$ for bcc.

| Model lattice | $C_{44}$ (GPa) | $C'$ (GPa) |
|---|---|---|
| fcc | 24.8 | 5.70 |
| bcc | 23.0 | −8.21 |

Mechanical stability requires the total $C'$ to be positive. In the bcc model, all other contributions together must therefore exceed 8.21 GPa.

## Last prediction: the second shell

Let the bcc crystal consist of one element, and add a pair energy $V(s)$ for the six second neighbours at $R=2r/\sqrt3$ along the cubic axes.

**Predict.** What does this shell add to $\Omega C'$?

Per atom, one bond becomes $Re^{\varepsilon}$, one becomes $Re^{-\varepsilon}$, and one keeps its length. The rule of Route A gives $2\,\Omega C'_2=R^2V''+RV'$, with derivatives at $R$. Hence

$$\Omega C'_2=\tfrac12\left(R^2V''+RV'\right).$$

Here the curvature returns, because these bonds do change length to first order. If $V$ is the same exponential as $W$, the shell adds 7.83 GPa. The sum over both shells is −0.378 GPa, which is still negative. With these assumed parameters, two shells of repulsion and a volume energy do not stabilise the bcc lattice against this shear.